# Anderson Mixing and GMRES for Linear Response: Equivalence and Stagnation: a program that tests the result

```python
# Result under test: for the linear response fixed point v = v_ext + K chi0 v,
# untruncated Anderson mixing has averaged points equal to the GMRES iterates
# until GMRES first stagnates; from then on Anderson mixing is trapped in exact
# arithmetic, while rounding errors can release it.
# E = I - K chi0 = I + K X : response operator, X = -chi0 (positive semidefinite)
# K : interaction kernel (Ha), v : potential, beta : mixing parameter
# residual f(v) = v_ext - E v ; "metric root" W defines the norm |W f|
import numpy as np
from numpy.linalg import norm, lstsq, eigh, eigvals, solve, cond


def anderson(E, b, start, betas, W=None):
    """Return all iterates and all averaged points (full history kept)."""
    W = np.eye(len(b)) if W is None else W
    points, residuals, averages = [start], [b - E @ start], []
    for beta in betas:
        mean_v, mean_f = points[-1], residuals[-1]
        if len(points) > 1:
            dV = np.diff(np.array(points), axis=0).T
            dF = np.diff(np.array(residuals), axis=0).T
            # the cutoff is meant to suppress directions that consist of rounding noise
            gamma = lstsq(W @ dF, W @ mean_f, rcond=1e-12)[0]
            mean_v, mean_f = mean_v - dV @ gamma, mean_f - dF @ gamma
        averages.append(mean_v)
        points.append(mean_v + beta * mean_f)
        residuals.append(b - E @ points[-1])
    return points, averages


def gmres(E, b, start, steps):
    """Minimize the residual over start + Krylov space, using an Arnoldi basis."""
    r0 = b - E @ start
    basis, iterates = [r0 / norm(r0)], [start]
    for _ in range(steps):
        B = np.column_stack(basis)
        iterates.append(start + B @ lstsq(E @ B, r0, rcond=None)[0])
        w = E @ basis[-1]
        for _ in range(2):
            w = w - B @ (B.T @ w)
        if norm(w) < 1e-11 * norm(E):
            break
        basis.append(w / norm(w))
    return iterates


# ---------- model: half-filled ring, two electrons per occupied level ----------
N, hopping, disorder, beta = 10, 0.1, 0.02, 0.2
K_even, K_odd = 2.0, 0.1
sites = np.arange(N)
H = np.diag(disorder * np.cos(sites**2.0))
for i in range(N):
    H[i, (i + 1) % N] = H[(i + 1) % N, i] = -hopping
kernel = np.where(sites % 2 == 0, K_even, K_odd)
K = np.diag(kernel)
identity, zero = np.eye(N), np.zeros(N)


def density(potential):
    orbitals = eigh(H + np.diag(potential))[1][:, :N // 2]
    return 2 * np.sum(orbitals**2, axis=1)


levels, orb = eigh(H)
gap = levels[N // 2] - levels[N // 2 - 1]
X = np.zeros((N, N))
for o in range(N // 2):
    for u in range(N // 2, N):
        pair = orb[:, o] * orb[:, u]
        X += 4 * np.outer(pair, pair) / (levels[u] - levels[o])
h = 1e-5
X_numeric = np.column_stack([-(density(h * e) - density(-h * e)) / (2 * h)
                             for e in identity])
assert np.allclose(X, X_numeric, atol=1e-5)
E = identity + K @ X
spectrum = np.sort(eigvals(E).real)
assert np.max(np.abs(eigvals(E).imag)) < 1e-8 and spectrum[0] > 1 - 1e-8
print(f"sites {N}, hopping {hopping} Ha, disorder amplitude {disorder} Ha")
print(f"kernel on even / odd sites: {K_even} / {K_odd} Ha; beta = {beta}")
print(f"level gap: {gap:.5f} Ha")
print(f"eigenvalues of E: {spectrum[0]:.4f} to {spectrum[-1]:.4f}")

# ---------- equivalence for a perturbation on one site (mHa) ----------
b = identity[0].copy()
exact = solve(E, b)


def nonlinear_potential(external):
    v = zero.copy()
    for _ in range(30):
        mismatch = v - external - kernel * (density(v) - density(zero))
        v = v - solve(E, mismatch)
    assert norm(v - external - kernel * (density(v) - density(zero))) < 1e-12
    return v


slope = (nonlinear_potential(h * b) - nonlinear_potential(-h * b)) / (2 * h)
assert norm(slope - exact) < 1e-4 * norm(exact)
plain = zero.copy()
for _ in range(60):
    plain = plain + beta * (b - E @ plain)
radius = np.max(np.abs(1 - beta * spectrum))
assert radius > 1 and norm(b - E @ plain) > norm(b)
print(f"plain mixing: spectral radius {radius:.4f}, "
      f"residual after 60 steps {norm(b - E @ plain):.3e} mHa")

G = gmres(E, b, zero, N)
points, averages = anderson(E, b, zero, [beta] * N)
print("site perturbation 1 mHa: k, |r_GMRES|, |f(v_k) Anderson| (mHa), "
      "|average - GMRES| (mHa)")
compared = 0
for k in range(min(len(G), N)):
    r = b - E @ G[k]
    if k > 0:
        old = b - E @ G[k - 1]
        if norm(old) < 1e-5:
            break
        bound = 1 - (old @ E @ old)**2 / (norm(old) * norm(E @ old))**2
        assert norm(r)**2 <= norm(old)**2 * bound + 1e-12
        step = (identity - beta * E) @ (G[k] - G[k - 1])
        assert norm(points[k + 1] - points[k] - step) < 1e-6
    difference = norm(averages[k] - G[k])
    assert difference < 1e-6
    assert norm(points[k + 1] - G[k] - beta * r) < 1e-6
    compared += 1
    print(f"  {k:2d}  {norm(r):.3e}  {norm(b - E @ points[k]):.3e}  "
          f"{difference:.1e}")
assert compared >= 4

# ---------- stagnation at the first step ----------
form_values, form_vectors = eigh((E + E.T) / 2)
low, high = form_values[0], form_values[-1]
assert low < 0 < high
angle = np.arctan(np.sqrt(-low / high))


def perturbation(theta):
    return np.cos(theta) * form_vectors[:, 0] + np.sin(theta) * form_vectors[:, -1]


trap = perturbation(angle)
if trap[0] < 0:
    trap = -trap
assert abs(trap @ E @ trap) < 1e-12
G = gmres(E, trap, zero, N)
points, averages = anderson(E, trap, zero, [beta] * 12)
assert abs(norm(trap - E @ G[1]) - norm(trap)) < 1e-12
assert norm(trap - E @ G[2]) < 0.9 * norm(trap)
assert norm(trap - E @ G[-1]) < 1e-8
assert max(norm(p - points[1]) for p in points[1:]) < 1e-10
assert max(norm(a) for a in averages) < 1e-10
print(f"symmetric part of E: eigenvalues {low:.4f} to {high:.4f}")
print(f"mixing angle of trapping perturbation: {angle:.5f} rad")
print("trapping perturbation on sites 0-9 (mHa):")
print("  " + " ".join(f"{value:.4f}" for value in trap))

# same perturbation, least squares in the inverse-kernel inner product
W = np.diag(kernel**-0.5)
E_sym = W @ E @ np.diag(kernel**0.5)
assert np.allclose(E_sym, E_sym.T, atol=1e-10)
assert eigh(E_sym)[0][0] > 1 - 1e-10
G_metric = gmres(E_sym, W @ trap, zero, N)
metric_points, metric_averages = anderson(E, trap, zero, [beta] * 14, W)
factor = (spectrum[-1] - spectrum[0]) / (spectrum[-1] + spectrum[0])
metric_norms = [norm(W @ trap - E_sym @ y) for y in G_metric]
for k in range(1, len(metric_norms)):
    assert metric_norms[k] <= factor * metric_norms[k - 1] + 1e-10
    if metric_norms[k - 1] < 1e-5 * metric_norms[0]:
        break
    assert norm(W @ metric_averages[k] - G_metric[k]) < 1e-6 * metric_norms[0]
assert norm(trap - E @ metric_points[-1]) < 1e-6
print("k, |r_GMRES|, |f(average)| Euclidean Anderson, "
      "|f(average)| inverse-kernel Anderson (mHa)")
for k in range(min(len(G), 7)):
    print(f"  {k:2d}  {norm(trap - E @ G[k]):.3e}  "
          f"{norm(trap - E @ averages[k]):.3e}  "
          f"{norm(trap - E @ metric_averages[k]):.3e}")
print(f"trapped Anderson iterate, residual: {norm(trap - E @ points[-1]):.4f} mHa")
print(f"inverse-kernel metric: guaranteed factor per step {factor:.4f}")
restarted, _ = anderson(E, trap, points[-1], [beta] * 14)
assert norm(trap - E @ restarted[-1]) < 1e-6
print(f"after restart and 14 steps, residual: "
      f"{norm(trap - E @ restarted[-1]):.1e} mHa")

# ---------- conditioning near stagnation ----------
conditions = []
for detuning in (1e-3, 1e-5, 1e-7):
    near = perturbation(angle + detuning)
    near_points, _ = anderson(E, near, zero, [beta] * 2)
    columns = -E @ np.diff(np.array(near_points), axis=0).T
    conditions.append(cond(columns))
    print(f"detuning {detuning:.0e} rad: condition number of history "
          f"{conditions[-1]:.3e}")
assert abs(conditions[1] / conditions[0] / 100 - 1) < 0.05
assert abs(conditions[2] / conditions[1] / 100 - 1) < 0.05

# ---------- later stagnation, nonzero start, varying mixing parameter ----------
Hess = np.array([[1, .5, .3, .2], [1, .5, -.4, .6], [0, 1, .7, .1], [0, 0, 1, .9]])
rng = np.random.default_rng(3)
Q = np.linalg.qr(rng.normal(size=(4, 4)))[0]
T, start = Q @ Hess @ Q.T, rng.normal(size=4)
rhs = T @ start + Q[:, 0]
G = gmres(T, rhs, start, 4)
history = [norm(rhs - T @ y) for y in G]
r1 = rhs - T @ G[1]
assert history[1] < 0.9 * history[0] and abs(history[2] - history[1]) < 1e-12
assert abs(r1 @ T @ r1) < 1e-12 and history[-1] < 1e-10
betas = [0.5, 0.8, 0.3, 1.1, 0.6, 0.9]
points, averages = anderson(T, rhs, start, betas)
for j in range(1, len(betas)):
    assert norm(averages[j] - G[1]) < 1e-9
    assert norm(points[j + 1] - G[1] - betas[j] * r1) < 1e-9
print("Hessenberg test, GMRES residuals k=0.. (dimensionless):")
print("  " + " ".join(f"{value:.4f}" for value in history))
print(f"  Anderson average after {len(betas)} steps: "
      f"{norm(rhs - T @ averages[-1]):.4f}")

# ---------- unstable spin channel: trapped even in the other metric ----------
attraction = 0.3
E_spin = identity - attraction * X
spin_values, spin_vectors = eigh(E_spin)
assert spin_values[0] < 0 < spin_values[-1]
neg, pos = spin_vectors[:, 0], spin_vectors[:, -1]
M = W.T @ W
a2 = neg @ M @ E_spin @ neg
a1 = neg @ M @ E_spin @ pos + pos @ M @ E_spin @ neg
a0 = pos @ M @ E_spin @ pos
weight = np.roots([a2, a1, a0])
assert np.max(np.abs(weight.imag)) < 1e-12
b_spin = pos + weight[0].real * neg
b_spin = b_spin / norm(W @ b_spin)
_, averages = anderson(E_spin, b_spin, zero, [beta] * 8, W)
G = gmres(W @ E_spin @ np.diag(kernel**0.5), W @ b_spin, zero, 2)
spin_gmres = norm(W @ b_spin - W @ E_spin @ np.diag(kernel**0.5) @ G[2])
spin_anderson = norm(W @ (b_spin - E_spin @ averages[-1]))
assert spin_gmres < 1e-9 and abs(spin_anderson - 1) < 1e-9
print(f"spin channel, attraction {attraction} Ha: eigenvalues "
      f"{spin_values[0]:.4f} to {spin_values[-1]:.4f}")
print(f"  relative residual in inverse-kernel norm: GMRES step 2 "
      f"{spin_gmres:.1e}, last of 8 Anderson averages {spin_anderson:.4f}")
print("checks complete")
```

It prints:

```
sites 10, hopping 0.1 Ha, disorder amplitude 0.02 Ha
kernel on even / odd sites: 2.0 / 0.1 Ha; beta = 0.2
level gap: 0.11730 Ha
eigenvalues of E: 1.0000 to 11.2496
plain mixing: spectral radius 1.2499, residual after 60 steps 2.965e+05 mHa
site perturbation 1 mHa: k, |r_GMRES|, |f(v_k) Anderson| (mHa), |average - GMRES| (mHa)
   0  1.000e+00  1.000e+00  0.0e+00
   1  8.326e-02  9.621e-01  1.4e-17
   2  2.383e-02  1.123e-01  2.0e-17
   3  1.532e-02  3.272e-02  3.3e-17
   4  2.301e-03  3.024e-02  6.2e-17
   5  1.651e-03  2.801e-03  3.5e-17
   6  1.585e-04  1.765e-03  1.5e-16
   7  5.574e-06  1.463e-04  1.4e-16
symmetric part of E: eigenvalues -0.7826 to 13.0220
mixing angle of trapping perturbation: 0.24041 rad
trapping perturbation on sites 0-9 (mHa):
  0.0751 0.4361 0.0857 0.4465 0.0875 0.4363 0.0751 0.4404 0.0719 0.4412
k, |r_GMRES|, |f(average)| Euclidean Anderson, |f(average)| inverse-kernel Anderson (mHa)
   0  1.000e+00  1.000e+00  1.000e+00
   1  1.000e+00  1.000e+00  2.301e+00
   2  9.294e-02  1.000e+00  9.316e-02
   3  3.474e-03  1.000e+00  3.494e-03
   4  2.017e-03  1.000e+00  4.386e-03
   5  6.233e-05  1.000e+00  6.239e-05
   6  8.358e-06  1.000e+00  9.119e-06
trapped Anderson iterate, residual: 1.8559 mHa
inverse-kernel metric: guaranteed factor per step 0.8367
after restart and 14 steps, residual: 5.5e-16 mHa
detuning 1e-03 rad: condition number of history 6.659e+03
detuning 1e-05 rad: condition number of history 6.641e+05
detuning 1e-07 rad: condition number of history 6.641e+07
Hessenberg test, GMRES residuals k=0.. (dimensionless):
  1.0000 0.7071 0.7071 0.6337 0.0000
  Anderson average after 6 steps: 0.7071
spin channel, attraction 0.3 Ha: eigenvalues -1.9232 to 1.0000
  relative residual in inverse-kernel norm: GMRES step 2 8.1e-16, last of 8 Anderson averages 1.0000
checks complete
```
